# Why trilinear coupling protects polarisation that a proper instability can lose

A ferroelectric hafnia film two nanometres thick lies between two metal plates held at the same potential. The polarisation puts charge on the film's surfaces, and the plates screen this charge imperfectly. A field opposing the polarisation remains in the film, and for a given polarisation it grows as the film is thinned. In one model of the film this field removes the uniform polarisation completely below a certain thickness. In another, where polarisation is driven by two nonpolar distortions of the lattice, it only reduces it. The two models can have the same polarisation and the same stiffness in a thick film, so the difference needs a reason.

## The contributions

Let $P$ be the polarisation of the polar lattice mode, uniform and normal to the film. All other dielectric response of the film goes into a background permittivity $\epsilon_b$. In mean field, the free energy per volume is

$$F=\tfrac a2P^2+\tfrac b4P^4-gQ_1Q_2P+\tfrac k2P^2,\qquad b>0 .$$

The first two terms are the mode's own energy. The third couples $P$ to the amplitudes $Q_1,Q_2$ of two nonpolar distortions. It is allowed by symmetry if the product $Q_1Q_2$ changes sign under the same operations as $P$. The last term is the depolarisation penalty: its field is linear in $P$, its energy quadratic. A proper instability has $a<0$ and no trilinear term. In the trilinear model considered here $a>0$, so the polar mode is stable by itself.

## The depolarisation penalty alone

Let the film have thickness $t$, and let each plate screen linearly over a length $\lambda$. The displacement $D$ is continuous, and in the film

$$D=\epsilon_0\epsilon_bE+P .$$

In a plate the field starts at $D/\epsilon_0$ and decays as $e^{-x/\lambda}$, so the potential drop there is $D\lambda/\epsilon_0$. A nonpolar interlayer of thickness $t_i$ and permittivity $\epsilon_i$ adds $Dt_i/(\epsilon_0\epsilon_i)$. The plates are identical and shorted, so the drops sum to zero:

$$Et+\frac{DL}{\epsilon_0}=0,\qquad L=2\lambda+\sum_i\frac{t_i}{\epsilon_i}.$$

Hence $D=-\epsilon_0Et/L$. Inserting this in the first relation gives

$$E=-kP,\qquad k=\frac{1}{\epsilon_0(\epsilon_b+t/L)} .$$

The energy follows from the same fields. In each plate the field energy is $\tfrac12\epsilon_0(D/\epsilon_0)^2\lambda/2=D^2\lambda/(4\epsilon_0)$, and the displaced electron gas, whose energy density is $\epsilon_0\phi^2/(2\lambda^2)$ at a potential $\phi$ equal in size to $\lambda$ times the local field, holds as much again, so a plate contributes $D^2\lambda/(2\epsilon_0)$ per area. Adding film and interlayers and dividing by $t$,

$$\tfrac12\epsilon_0\epsilon_bE^2+\frac{LD^2}{2\epsilon_0t}
=\tfrac12\epsilon_0E^2\left(\epsilon_b+\frac tL\right)=\tfrac12kP^2 .$$

Two features matter below. The penalty has zero slope at $P=0$. It is also bounded: $k<1/(\epsilon_0\epsilon_b)$, a limit approached when $t/L\to0$, which is the open-circuit condition $D=0$.

## A negative curvature against the penalty

Without the trilinear term, the stationary points obey

$$\frac{dF}{dP}=P\,(a+k+bP^2)=0 .$$

One solution is always $P=0$. While $a+k<0$ it is a maximum, and the minima lie at $P^2=-(a+k)/b$. Once $k\ge|a|$ the bracket cannot vanish at nonzero $P$, and $P=0$ is the minimum. The polarisation is then zero, not merely small.

Setting $k=|a|$ gives the thickness below which this happens:

$$t^*=L\left(\frac1{\epsilon_0|a|}-\epsilon_b\right).$$

This is positive if $|a|<1/(\epsilon_0\epsilon_b)$. A stronger proper instability survives even open circuit, because $k$ cannot reach $|a|$. A proper instability therefore *can* vanish, but need not.

The loss may also be abrupt. Take any mode energy $F_0(P)$ that is even, with $F_0(0)=0$. Then $P=0$ is a global minimum if and only if $F_0+kP^2/2\ge0$ for all $P$, which means

$$k\ge\sup_{P\ne0}\left(-\frac{2F_0}{P^2}\right).$$

In dimensionless form, $F_0=-p^2/2-p^4/4+p^6/6$ gives $-2F_0/p^2=1+p^2/2-p^4/3$. Its maximum is at $p^2=3/4$ and equals $1+3/16$. At that $k$ the global minimum jumps from $p^2=3/4$ to zero; the polar state remains a metastable local minimum up to $k=5/4$.

## A slope against the penalty

Now hold $Q_1$ and $Q_2$ at nonzero values and write $h=gQ_1Q_2$, which has the unit of an electric field. Then

$$\frac{dF}{dP}=(a+k)P+bP^3-h,\qquad \left.\frac{dF}{dP}\right|_{P=0}=-h\ne0 .$$

So $P=0$ is not even stationary, for any finite $k$. A small polarisation along $h$ gains energy in proportion to $P$ and pays in proportion to $P^2$, so a small enough $P$ always gains. The penalty changes the curvature at the origin. It can cancel a negative curvature, but it has no slope there with which to cancel a slope.

The form of the penalty is essential. A cost $c|P|$ would have a kink at the origin, and with $a+k\geq0$ it would hold $P$ at zero whenever $c\ge|h|$.

For $A=a+k>0$ the energy is convex, so the minimum is unique. It solves $AP+bP^3=h$. Put $P=2\sqrt{A/3b}\,\sinh\theta$:

$$AP+bP^3=\frac{2A}{3}\sqrt{\frac A{3b}}\,\bigl(3\sinh\theta+4\sinh^3\theta\bigr)
=\frac{2A}{3}\sqrt{\frac A{3b}}\,\sinh3\theta .$$

Setting this equal to $h$ and solving for $\theta$ gives

$$P=2\sqrt{\frac A{3b}}\;\sinh\!\left[\frac13\,\mathrm{arsinh}\!\left(\frac{3h}{2A}\sqrt{\frac{3b}{A}}\right)\right].$$

If $k$ could grow without limit, the cubic term would become negligible and $P\to h/k$. The depolarisation field $kP$ would then approach $h$. "Nonzero" therefore does not mean "large".

There is a price. With $Q_1Q_2$ fixed and $A>0$ there is one minimum, and its sign is that of $h$. The film is polar but has no second state at zero applied field. Reversing the polarisation permanently requires reversing the sign of $Q_1Q_2$.

## Weighing the two on equal terms

For a fair comparison, give both models the same $P_0$ and the same stiffness at $k=0$. The proper model has $bP_0^2=|a|$ and stiffness $a+3bP_0^2=2|a|$. For the trilinear model take curvature $+|a|$ and quartic coefficient $b/3$. Its stiffness is $|a|+3(b/3)P_0^2=2|a|$ as well, and the required internal field is

$$h=|a|P_0+\frac b3P_0^3=\tfrac43|a|P_0 .$$

Differentiating either equation of state with respect to $k$, and writing $a_m,b_m$ for the coefficients of the model in question, gives

$$\frac{dP}{dk}=-\frac PS,\qquad S=a_m+k+3b_mP^2 .$$

At $k=0$ both models lose polarisation at the rate $-P_0/(2|a|)$. They part because $S$ behaves differently. In the proper model, inserting $b_mP^2=|a|-k$ gives $S=2(|a|-k)$: the film softens as it loses polarisation, and $S$ reaches zero together with $P$. In the trilinear model $S\ge|a|+k$, so no such collapse occurs.

The example uses rough round values for hafnia between metal plates: $P_0=20$ uC/cm2, $|a|=2.00\times10^9$ m/F, $\epsilon_b=20$ and $\lambda=0.050$ nm. Then $h=\tfrac43(2.00\times10^9)(0.20)$ V/m $=5.33$ MV/cm. Without interlayers $L=0.10$ nm, and since $1/(\epsilon_0|a|)=56.5$,

$$t^*=0.10\,(56.5-20)\ \mathrm{nm}=3.65\ \mathrm{nm}.$$

With everything but the thickness held fixed, the polarisations in uC/cm2 are:

| $t$ (nm) | $k$ ($10^9$ m/F) | proper | trilinear |
|---|---|---|---|
| 10 | 0.94 | 14.6 | 15.9 |
| 5 | 1.61 | 8.8 | 13.6 |
| 3 | 2.26 | 0 | 11.9 |
| 2 | 2.82 | 0 | 10.6 |
| 1 | 3.76 | 0 | 9.0 |

At 10 nm the polarisations of the two models differ by less than a tenth; at 3 nm one model has lost its uniform polarisation and the other keeps more than half. Even at the open-circuit limit, $k=5.65\times10^9$ m/F, the trilinear model retains 6.9 uC/cm2.

At 2 nm the balance of fields in the trilinear film can be read term by term. With $P=0.1064$ C/m², the mode's linear restoring field is $|a|P=2.13$ MV/cm, its cubic part is 0.20 MV/cm, and the depolarisation field is 3.00 MV/cm. They sum to $h=5.33$ MV/cm. The depolarisation field is the largest opponent, yet it exists only in proportion to the polarisation it opposes.

## When a distortion is not fixed

The argument assumed that $Q_1$ and $Q_2$ do not respond to $P$. Release $Q_2$, keep $Q_1$ fixed, and write $\gamma=gQ_1$:

$$F=\tfrac\alpha2Q_2^2+\tfrac\beta4Q_2^4-\gamma Q_2P+\tfrac{a+k}2P^2+\tfrac b4P^4,\qquad \beta>0 .$$

Here $a$ and $b$ are those of the trilinear model. Suppose first that $Q_2$ is stable by itself, $\alpha>0$. The quadratic part is nonnegative for all $Q_2,P$ when $\alpha(a+k)\ge\gamma^2$. The quartic terms are positive away from the origin, so the only minimum is then $Q_2=P=0$. If the film's $k$ can reach it, polarisation is lost at

$$k^*=\frac{\gamma^2}\alpha-a .$$

The reason is visible on eliminating $Q_2$ at quadratic order. Its response is $Q_2=\gamma P/\alpha$, and substitution changes the curvature of $P$ from $a$ to $a-\gamma^2/\alpha$. The slope has turned into a negative curvature, and the proper case has returned.

If instead $\alpha<0$, a stationary point with $P=0$ needs $\gamma Q_2=0$, hence $Q_2=0$. There the curvature along $Q_2$ is negative, so it is not a minimum. Polarisation survives every finite $k$. The states $(Q_2,P)$ and $(-Q_2,-P)$ now have equal energy, so switching is possible in principle.

Measure $Q_2$ in units of its amplitude at $k=0$, so that $\gamma$ has the value of $h$, and choose $\beta=\gamma P_0-\alpha$ to keep that amplitude at one. With $\alpha=80$ MJ/m³,

$$k^*=\frac{(5.333\times10^8)^2}{8.0\times10^7}-2.00\times10^9=1.56\times10^9\ \mathrm{m/F},$$

which corresponds to 5.26 nm. The 2 nm film then has no uniform polarisation. With $\alpha=-80$ MJ/m³ the uniform film keeps 9.2 uC/cm2, against 10.6 with $Q_2$ fixed. These released models share $P_0$ with the earlier pair but not the stiffness, which falls to $2|a|-\gamma^2/(\alpha+3\beta)$: $2.2\times10^9$ m/F for $\alpha=80$ and $3.4\times10^9$ m/F for $\alpha=-80$ MJ/m³, against $4.0\times10^9$. What protects $P$ is that both distortions persist without it.

## Stripes: losing the average but not the local polarisation

So far $P$ was uniform. Let it vary as $P\cos qx$ along the film, uniform through the thickness, with no interlayer. Measure $z$ from the film's midplane. The potential is $\phi(z)\cos qx$, with $\phi=C\sinh qz$ in the film. In the plates it decays at the rate $\kappa=\sqrt{q^2+1/\lambda^2}$. Continuity of $D$ at $z=t/2$ requires

$$P-\epsilon_0\epsilon_bqC\cosh\frac{qt}2=\epsilon_0\kappa C\sinh\frac{qt}2 .$$

The electrostatic energy is half the source times the response, $-\tfrac12\langle PE\rangle$. The average of $\phi'$ over the thickness is $2\phi(t/2)/t$, and $\cos^2qx$ averages to one half, so the energy per volume is $PC\sinh(qt/2)/(2t)$. Equating this to $k(q)P^2/4$ and inserting $C$,

$$k(q)=\frac{2/t}{\epsilon_0\left[\kappa+\epsilon_bq\coth(qt/2)\right]} .$$

For $q\to0$, $q\coth(qt/2)\to2/t$ and the uniform $k$ is recovered. For larger $q$ the denominator grows: opposite charges on each surface lie closer together, and their fields partly cancel away from the surfaces.

Let a gradient energy $\tfrac12G(\partial_xP)^2$ oppose the variation. The unpolarised proper film is unstable to stripes if $k(q)+Gq^2<|a|$ for some $q$. At 2 nm and $G=0$ this holds for stripes narrower than 1.84 nm. For this profile it remains possible up to $G=6.7\times10^{-11}$ m³/F, where the stripe width is 1.12 nm. A polarisation that also varies through the thickness lowers the penalty further. This raises the limit on $G$ by about 70% if variation along $z$ costs no gradient energy, by about half if the gradient energy is isotropic, and by less if the coefficient along $z$ is larger than the lateral one. These widths are only a few atomic spacings, so the continuum estimate is rough. What the proper film loses for certain below $t^*$ is uniform polarisation, not necessarily local polarisation. Stripes can matter above $t^*$ too. If they lower the energy at $t^*$ itself, they also lie below the uniform state just above it, where that state gains almost no energy. Here that happens for $G$ below about $8\times10^{-10}$ m³/F, and the uniform state at 5 nm is not even a local minimum for an isotropic $G$ below about $1\times10^{-10}$ m³/F. The proper values in the table are those of a film kept uniform. In the trilinear film with $h$ uniform, the corresponding stiffness $|a|+3b_mP^2+k(q)+Gq^2$ is positive for $G\ge0$, so the uniform state has no stripe instability. This rests on $h$ being uniform. If $Q_2$ can reverse, as for $\alpha<0$ above, domains of $(Q_2,P)$ and $(-Q_2,-P)$ also lower the penalty: for $\alpha=-80$ MJ/m³ at 2 nm, domains 1 to 2 nm wide lie below the uniform state if the wall energy is under roughly 11 mJ/m². Such a film keeps its local polarisation but can lose the average too.

## Trapped charge and the real film

Fixed charge of density $\pm\sigma$ at the two film surfaces, with the sign that compensates $P$, changes the field to $E=-k(P-\sigma)$. The equation of state becomes

$$(a_m+k)P+b_mP^3=h_m+k\sigma,$$

where $h_m=0$ in the proper model. Trapped charge thus supplies a slope of its own. A rough density of $10^{13}$ elementary charges per cm² induces 4.8 uC/cm2 in the 2 nm proper film, which would otherwise have none. This polarisation is not spontaneous, since its sign follows the charge. The same density moves the trilinear value from 10.6 to 11.5 or 9.8 uC/cm2, depending on its sign. Cancelling the trilinear polarisation would take $h/(ke)=1.2\times10^{14}$ per cm². If charge followed $P$ completely, $\sigma=P$, the depolarisation field would vanish and either model would return to 20 uC/cm2.

Thermal fluctuations are smaller. Equipartition gives an rms deviation $\sqrt{k_BT/(VS)}$ for a coherent volume $V$. For 200 nm³ at 300 K this is 0.2 uC/cm2 in the trilinear film and 0.5 uC/cm2 about zero in the proper one. The temperature dependence of $a$ itself is left out.

Set beside real hafnia films, $P_0$ is of the usual size. The small-signal permittivity of both models in the thick-film limit, 48, is higher than the rough value of 30 for such films. Matching 30 with the same $\epsilon_b$ would take $|a|=1/(2\epsilon_0\cdot10)=5.65\times10^9$ m/F. This equals the open-circuit limit of $k$, so $t^*$ would be zero. The outcome depends on how the permittivity is split: for a total of 30, $t^*=L(60-3\epsilon_b)$, which is 3.0 nm at $\epsilon_b=10$. The 3.65 nm found above therefore illustrates the mechanism and is not a prediction for hafnia. The film field of 3.0 MV/cm is not far below breakdown, which is roughly several MV/cm, and it is above the rough coercive fields of 1 to 2 MV/cm usual for thicker hafnia films, so a real switchable film might not stay uniform in it. A 0.5 nm SiO2 interlayer would lower the trilinear $P$ to 8.8 uC/cm2 and carry 7.8 MV/cm, close to the rough breakdown field of 10 MV/cm for that oxide. Without the interlayer, and for a rough barrier of 2 eV, the film's band edge stays 1.7 eV above the Fermi level, so thermal filling of the band is negligible. Shorted plates in equilibrium carry no net tunnelling current. Real films can also contain trapped charge, which the main comparison leaves out, and the shift from 0 to 4.8 uC/cm2 shows its weight. Polarisation seen in a very thin film is therefore not, by itself, evidence for trilinear coupling. Whether hafnia is better described as proper or trilinear also depends on the reference phase and the strain, which this comparison does not settle. The full set of values is in the numerical output below.

## Numbers as computed

```
input short-circuit P0: 20.0 uC/cm2
input proper a: -2.00 1e9 m/F
input trilinear a: 2.00 1e9 m/F
proper b: 50.00 1e9 m5/(F C2)
trilinear b: 16.67 1e9 m5/(F C2)
trilinear internal field h: 5.333 MV/cm
input background permittivity: 20 (no unit)
input screening length per plate: 0.050 nm
small-signal permittivity at k=0: 48.2 (no unit)
proper intrinsic coercive field: 1.54 MV/cm
open-circuit limit of k: 5.647 1e9 m/F
proper critical thickness: 3.65 nm
t (nm) | k (1e9 m/F) | P proper | P trilinear (uC/cm2)
  10 | 0.941 | 14.55 | 15.87
   5 | 1.613 | 8.79 | 13.60
   3 | 2.259 | 0.00 | 11.87
   2 | 2.824 | 0.00 | 10.64
   1 | 3.765 | 0.00 | 9.04
trilinear P at open-circuit limit: 6.90 uC/cm2
example thickness: 2.0 nm
example film field, opposing P: 3.00 MV/cm
example potential drop over film: 0.601 V
with 0.5 nm SiO2 (permittivity 3.9), P: 8.81 uC/cm2
with 0.5 nm SiO2, oxide field: 7.77 MV/cm
input rough barrier: 2.0 eV; mass: 0.2 m_e
tunnelling probability at Fermi level: 2.4e-06
lowest band edge above Fermi level: 1.70 eV
input rough trapped charge: 1e+13 per cm2
proper P induced by trapped charge: 4.82 uC/cm2
trilinear P, helping trapped charge: 11.47 uC/cm2
trilinear P, opposing trapped charge: 9.79 uC/cm2
trapped charge that cancels trilinear P: 1.18e+14 per cm2
coherent volume for thermal estimate: 200 nm3
thermal rms P at 300 K, trilinear: 0.20 uC/cm2
thermal rms P at 300 K, proper: 0.50 uC/cm2
proper stripes possible below width: 1.84 nm
largest gradient coefficient for stripes: 6.71e-11 m3/F
stripe width at that coefficient: 1.12 nm
released Q2, own curvature: 80.0 MJ/m3
released stable Q2: P lost at k = 1.556 1e9 m/F
released stable Q2: P lost below t = 5.26 nm
released stable Q2, P at 2 nm: 0.00 uC/cm2
released unstable Q2, P at 2 nm: 9.21 uC/cm2
```
